# Silicon-Silicon and Oxygen-Oxygen Distances in Silica from Bond Geometry: verification in Python

```python
# Nearest Si-Si and O-O distances in silica built of regular SiO4 tetrahedra.
# Result under test:  r_SiSi = 2 b sin(theta/2),   r_OO = b sqrt(8/3)
#   b     : Si-O bond length (angstrom)
#   theta : Si-O-Si bridge angle;  phi : O-Si-O angle of a regular tetrahedron
# Independent road: distances counted in a periodic three-dimensional network,
# and random samples of distorted bridges and tetrahedra.
import numpy as np
from itertools import combinations, product
from scipy.optimize import brentq, minimize_scalar

b = 1.61
theta_deg = 144.0
theta = np.radians(theta_deg)
phi = np.arccos(-1.0 / 3.0)
r_sisi = 2 * b * np.sin(theta / 2)
r_oo = b * np.sqrt(8.0 / 3.0)


def angle_between(u, v):
    cosine = np.dot(u, v) / np.linalg.norm(u) / np.linalg.norm(v)
    return np.arccos(np.clip(cosine, -1.0, 1.0))


# --- periodic network of regular tetrahedra, tilted by the parameter x ---
def cell_edges(x):
    a = b * np.sqrt(2.0 / 3.0) / np.sqrt(x**2 + 1.0 / 16.0)
    c = 8 * b / np.sqrt(3.0)
    return np.array([a, a, c])


def bridge_angle(x):
    edges = cell_edges(x)
    oxygen = np.array([x, 0.25, 0.125]) * edges
    silicon_2 = np.array([0.0, 0.5, 0.25]) * edges
    return angle_between(-oxygen, silicon_2 - oxygen)


def network(x):
    si = np.array([[0, 0, 0], [0, 0.5, 0.25]])
    ox = np.array([[x, 0.25, 0.125], [-x, 0.75, 0.125],
                   [0.75, x, 0.875], [0.25, -x, 0.875]])
    si = np.vstack([si, si + 0.5])
    ox = np.vstack([ox, ox + 0.5])
    return si, ox, cell_edges(x)


def sorted_distances(centres, others, edges):
    shifts = np.array(list(product(range(-2, 3), repeat=3)))
    images = (others[None, :, :] + shifts[:, None, :]).reshape(-1, 3)
    delta = (images[None, :, :] - centres[:, None, :]) * edges
    d = np.sort(np.linalg.norm(delta, axis=2), axis=1)
    return d[:, 1:] if centres is others else d


x_tilt = brentq(lambda x: bridge_angle(x) - theta, 0.0, 0.25, xtol=1e-14)
si, ox, edges = network(x_tilt)
d_sio = sorted_distances(si, ox, edges)
d_sisi = sorted_distances(si, si, edges)
d_oo = sorted_distances(ox, ox, edges)
n_sio = int(np.sum(d_sio[0] < b + 0.2))
n_sisi = int(np.sum(d_sisi[0] < r_sisi + 0.2))
n_oo = int(np.sum(d_oo[0] < r_oo + 0.2))
assert np.allclose(d_sio[:, :4], b, atol=1e-9) and d_sio[:, 4].min() > b + 0.5
assert np.allclose(d_sisi[:, :4], r_sisi, atol=1e-9)
assert d_sisi[:, 4].min() > r_sisi + 0.5
assert np.allclose(d_oo[:, :6], r_oo, atol=1e-9)
assert d_oo[:, 6].min() > r_oo + 0.5
assert (n_sio, n_sisi, n_oo) == (4, 4, 6)

# Straight bridges: Si-Si changes, O-O does not
si0, ox0, edges0 = network(0.0)
straight_sisi = sorted_distances(si0, si0, edges0)[0, 0]
straight_oo = sorted_distances(ox0, ox0, edges0)[0, 0]
assert abs(straight_sisi - 2 * b) < 1e-9
assert abs(straight_oo - r_oo) < 1e-9

# Tetrahedral angle from alternate corners of a cube
corners = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
pairs = list(combinations(range(4), 2))
for i, j in pairs:
    assert abs(angle_between(corners[i], corners[j]) - phi) < 1e-12

# --- sensitivities; the angle slope is checked by a finite difference ---
def network_sisi_at(angle):
    x = brentq(lambda t: bridge_angle(t) - angle, 0.0, 0.25, xtol=1e-14)
    s, _, e = network(x)
    return sorted_distances(s, s, e)[0, 0]


one_degree = np.radians(1.0)
slope_deg = b * np.cos(theta / 2) * one_degree
slope_numeric = (network_sisi_at(theta + one_degree / 2)
                 - network_sisi_at(theta - one_degree / 2))
assert abs(slope_numeric - slope_deg) < 1e-5
slope_b = 2 * np.sin(theta / 2)
rounded_sisi = round(r_sisi, 2)
angle_back = np.degrees(2 * np.arcsin(rounded_sisi / (2 * b)))
assert abs(network_sisi_at(np.radians(angle_back)) - rounded_sisi) < 1e-8

# --- neglected effects: rough typical spreads in the glass ---
spread_theta_deg, spread_phi_deg, spread_b = 10.0, 4.0, 0.05
s_theta, s_phi = np.radians([spread_theta_deg, spread_phi_deg])
rng = np.random.default_rng(7)
n = 200000

# Bridges: both bond lengths and the angle vary independently
b1, b2 = b + spread_b * rng.standard_normal((2, n))
angles = theta + s_theta * rng.standard_normal(n)
si_1 = np.stack([b1, np.zeros(n)], axis=1)
si_2 = np.stack([b2 * np.cos(angles), b2 * np.sin(angles)], axis=1)
sample_sisi = np.linalg.norm(si_1 - si_2, axis=1)

# Tetrahedra: four bond directions and four bond lengths vary independently
directions = corners / np.sqrt(3.0) + (s_phi / np.sqrt(2.0)
                                      * rng.standard_normal((n, 4, 3)))
directions /= np.linalg.norm(directions, axis=2, keepdims=True)
lengths = b + spread_b * rng.standard_normal((n, 4, 1))


def edge_lengths(vertices):
    return np.stack([np.linalg.norm(vertices[:, i] - vertices[:, j], axis=1)
                     for i, j in pairs], axis=1)


sample_oo = edge_lengths(lengths * directions)
fixed_bond_edges = edge_lengths(b * directions)
sampled_phi = np.degrees(2 * np.arcsin(fixed_bond_edges / (2 * b)))
assert abs(sampled_phi.std() / spread_phi_deg - 1) < 0.02


def width_formula(angle, s_angle):
    return np.sqrt((b * np.cos(angle / 2) * s_angle)**2
                   + 2 * (np.sin(angle / 2) * spread_b)**2)


width_sisi, width_oo = sample_sisi.std(), sample_oo.std()
formula_sisi = width_formula(theta, s_theta)
formula_oo = width_formula(phi, s_phi)
# Linearised widths: neglected curvature is of order one per cent here
assert abs(width_sisi / formula_sisi - 1) < 0.03
assert abs(width_oo / formula_oo - 1) < 0.03
shift_sisi = sample_sisi.mean() - r_sisi
shift_oo = sample_oo.mean() - r_oo
shift_formula = r_sisi * (np.exp(-s_theta**2 / 8) - 1)
# Sampling error of the mean is about 0.0003 angstrom
assert abs(shift_sisi - shift_formula) < 0.0015

# At fixed bond length no distortion raises the rms O-O distance
square_sum = np.sum(fixed_bond_edges**2, axis=1)
resultant = np.sum(directions, axis=1)
assert np.allclose(square_sum, b**2 * (16 - np.sum(resultant**2, axis=1)))
rms_edges = np.sqrt(square_sum / 6)
assert rms_edges.max() <= r_oo + 1e-9


# Peak of P(r)/r^2 when the distance distribution P(r) is Gaussian
def convention_shift(r0, width):
    def negative_log(r):
        return (r - r0)**2 / (2 * width**2) + 2 * np.log(r)
    best = minimize_scalar(negative_log, bounds=(r0 - 0.3, r0 + 0.3),
                           method="bounded", options={"xatol": 1e-9})
    return best.x - r0


conv_sisi = convention_shift(r_sisi, width_sisi)
conv_oo = convention_shift(r_oo, width_oo)
assert abs(conv_sisi + 2 * width_sisi**2 / r_sisi) < 1e-4
assert abs(conv_oo + 2 * width_oo**2 / r_oo) < 1e-4

assert abs(r_sisi - 3.06) < 0.005 and abs(r_oo - 2.63) < 0.005

print(f"Si-O bond length b = {b:.2f} angstrom")
print(f"Si-O-Si bridge angle = {theta_deg:.0f} degrees")
print(f"sin(half bridge angle) = {np.sin(theta / 2):.5f}")
print(f"tetrahedral O-Si-O angle = {np.degrees(phi):.2f} degrees")
print(f"sqrt(8/3) = {np.sqrt(8 / 3):.5f}")
print(f"Si-Si distance = {r_sisi:.4f} angstrom = {r_sisi / 10:.3f} nm")
print(f"O-O distance = {r_oo:.4f} angstrom = {r_oo / 10:.3f} nm")
print(f"Si-Si minus O-O = {r_sisi - r_oo:.3f} angstrom")
print("Periodic check network:")
print(f"  tilt parameter x = {x_tilt:.4f}")
print(f"  cell edges a, c = {edges[0]:.3f}, {edges[2]:.3f} angstrom")
print(f"  counted Si-Si distance = {d_sisi[0, 0]:.4f} angstrom")
print(f"  counted O-O distance = {d_oo[0, 0]:.4f} angstrom")
print(f"  O around Si, Si around Si, O around O = {n_sio}, {n_sisi}, {n_oo}")
print(f"  next O-O distance = {d_oo[0, 6]:.2f} angstrom")
print(f"  straight bridges: Si-Si = {straight_sisi:.4f} angstrom")
print(f"  straight bridges: O-O = {straight_oo:.4f} angstrom")
print("Sensitivity:")
print(f"  Si-Si change per degree of bridge = {slope_deg:.4f} angstrom")
print(f"  Si-Si change per 0.01 angstrom of b = {0.01 * slope_b:.4f} angstrom")
print(f"  bridge angle change per 0.01 angstrom of Si-Si = "
      f"{0.01 / slope_deg:.2f} degrees")
print(f"  angle from Si-Si = {rounded_sisi:.2f} angstrom: "
      f"{angle_back:.1f} degrees")
print("Neglected spreads (rough standard deviations):")
print(f"  bridge angle = {spread_theta_deg:.0f} degrees")
print(f"  O-Si-O angle = {spread_phi_deg:.0f} degrees")
print(f"  bond length = {spread_b:.2f} angstrom")
print(f"  Si-Si width: sample {width_sisi:.3f}, "
      f"formula {formula_sisi:.3f} angstrom")
print(f"  O-O width: sample {width_oo:.3f}, formula {formula_oo:.3f} angstrom")
print(f"  shift of mean Si-Si: sample {shift_sisi:.3f}, "
      f"formula {shift_formula:.3f} angstrom")
print(f"  shift of mean O-O: sample {shift_oo:.3f} angstrom")
print(f"  Si-Si peak shift in P/r^2 for Gaussian P = {conv_sisi:.3f} angstrom")
print(f"  O-O peak shift in P/r^2 for Gaussian P = {conv_oo:.3f} angstrom")
print("success")
```

It prints:

```
Si-O bond length b = 1.61 angstrom
Si-O-Si bridge angle = 144 degrees
sin(half bridge angle) = 0.95106
tetrahedral O-Si-O angle = 109.47 degrees
sqrt(8/3) = 1.63299
Si-Si distance = 3.0624 angstrom = 0.306 nm
O-O distance = 2.6291 angstrom = 0.263 nm
Si-Si minus O-O = 0.433 angstrom
Periodic check network:
  tilt parameter x = 0.1022
  cell edges a, c = 4.867, 7.436 angstrom
  counted Si-Si distance = 3.0624 angstrom
  counted O-O distance = 2.6291 angstrom
  O around Si, Si around Si, O around O = 4, 4, 6
  next O-O distance = 3.73 angstrom
  straight bridges: Si-Si = 3.2200 angstrom
  straight bridges: O-O = 2.6291 angstrom
Sensitivity:
  Si-Si change per degree of bridge = 0.0087 angstrom
  Si-Si change per 0.01 angstrom of b = 0.0190 angstrom
  bridge angle change per 0.01 angstrom of Si-Si = 1.15 degrees
  angle from Si-Si = 3.06 angstrom: 143.7 degrees
Neglected spreads (rough standard deviations):
  bridge angle = 10 degrees
  O-Si-O angle = 4 degrees
  bond length = 0.05 angstrom
  Si-Si width: sample 0.111, formula 0.110 angstrom
  O-O width: sample 0.087, formula 0.087 angstrom
  shift of mean Si-Si: sample -0.011, formula -0.012 angstrom
  shift of mean O-O: sample -0.002 angstrom
  Si-Si peak shift in P/r^2 for Gaussian P = -0.008 angstrom
  O-O peak shift in P/r^2 for Gaussian P = -0.006 angstrom
success
```
